# Third harmonic of a modulated polarization wave near its onset: test program

```python
# Result under test: for the energy density
#   f = a P^2/2 + b P^4/4 + g P'^2/2 + h P''^2/2   (g < 0, h > 0)
# the wave P = A cos(qx) + A3 cos(3qx) + ... near its onset obeys
#   A3/A = -b A^2 / (256 h q^4),   q^2 = -g/(2h).
# a, b: local coefficients; g, h: gradient coefficients; q: wavevector.
# Optional extra terms: c6 P^6/6 and mix P^2 P'^2/2.
# Units: field kV/cm, polarization uC/cm2, length nm, energy density mJ/cm3.
# Stationary waves are found from the energy alone, by numerical derivatives.
import numpy as np
from scipy.optimize import minimize_scalar
from scipy.constants import k as k_boltzmann, epsilon_0

ORDERS = np.arange(8)
PHASE = 2 * np.pi * np.arange(64) / 64
COS = np.cos(np.outer(ORDERS, PHASE))
SIN = np.sin(np.outer(ORDERS, PHASE))


def energy(state, a, b, g, h, c6=0.0, mix=0.0):
    """Mean energy density; state = cosine amplitudes 0..7, then wavevector."""
    amp, k = state[:-1], state[-1]
    p = amp @ COS
    p1 = -(amp * ORDERS * k) @ SIN
    p2 = -(amp * (ORDERS * k) ** 2) @ COS
    s = p * p
    dens = (a * s / 2 + b * s * s / 4 + g * p1 * p1 / 2 + h * p2 * p2 / 2
            + c6 * s * s * s / 6 + mix * s * p1 * p1 / 2)
    return np.mean(dens)


def gradient(state, pars):
    """Derivative of the energy by the complex-step method."""
    out = np.zeros(len(state))
    for i in range(len(state)):
        shifted = state.astype(complex)
        shifted[i] += 1e-30j
        out[i] = energy(shifted, *pars).imag / 1e-30
    return out


def hessian(state, pars):
    size = len(state)
    out = np.zeros((size, size))
    for i in range(size):
        step = np.zeros(size)
        step[i] = 1e-4
        out[:, i] = (gradient(state + step, pars)
                     - gradient(state - step, pars)) / 2e-4
    return (out + out.T) / 2


def stationary_wave(*pars):
    """Newton search in all amplitudes and in the period."""
    a, b, g, h = pars[:4]
    state = np.zeros(9)
    state[1] = np.sqrt(4 * (g * g / (4 * h) - a) / (3 * b))  # starting guess
    state[-1] = np.sqrt(-g / (2 * h))
    for _ in range(14):
        state = state - np.linalg.solve(hessian(state, pars),
                                        gradient(state, pars))
    assert np.max(np.abs(gradient(state, pars))) < 1e-10
    assert abs(state[1]) > 1e-3
    return state


def ratio_formula(amplitude, b, h, q):
    return -b * amplitude ** 2 / (256 * h * q ** 4)


# Example parameters
slope, t_zero = 0.2, 200.0       # a = slope (T - t_zero)
b, g, h = 0.04, -20.0, 25.0
q = np.sqrt(-g / (2 * h))
a_onset = g * g / (4 * h)
t_onset = t_zero + a_onset / slope
wavelength = 2 * np.pi / q

# Onset: cost of a single small cosine, minimized over its wavevector


def single_cosine(order, k, a):
    state = np.zeros(9)
    state[order], state[-1] = 1.0, k
    return 4 * energy(state, a, 0.0, g, h)


best = minimize_scalar(lambda k: single_cosine(1, k, 0.0),
                       bounds=(0.1, 1.5), method="bounded",
                       options={"xatol": 1e-10})
assert abs(best.x / q - 1) < 1e-6
assert abs(-best.fun / a_onset - 1) < 1e-10
third_cost = single_cosine(3, q, a_onset)
assert abs(third_cost / (64 * h * q ** 4) - 1) < 1e-12

# Full waves at several distances below onset
offsets = [0.1, 1.0, 10.0]
waves, errors = {}, {}
for dt in offsets:
    pars = (a_onset - slope * dt, b, g, h)
    wave = stationary_wave(*pars)
    assert np.min(np.linalg.eigvalsh(hessian(wave, pars))) > 0
    waves[dt] = wave
    errors[dt] = (wave[3] / wave[1]) / ratio_formula(wave[1], b, h, q) - 1
assert abs(errors[0.1]) < 2e-4
assert abs(errors[10.0]) < 0.01
for dt, tol in ((0.1, 0.01), (1.0, 0.03)):
    next_term = 3 * ratio_formula(waves[dt][1], b, h, q)
    assert abs(errors[dt] / next_term - 1) < tol

# Amplitude and energy laws close to onset
near = waves[0.1]
d_near = slope * 0.1
assert abs(near[1] ** 2 / (4 * d_near / (3 * b)) - 1) < 1e-4
e_near = energy(near, a_onset - d_near, b, g, h)
assert abs(e_near / (-d_near ** 2 / (6 * b)) - 1) < 1e-4

# The main example point
dt = 10.0
distance = slope * dt
a_here = a_onset - distance
wave = waves[dt]
A, A3 = wave[1], wave[3]
ratio = A3 / A
A_law = np.sqrt(4 * distance / (3 * b))
ratio_law = ratio_formula(A_law, b, h, q)
energy_here = energy(wave, a_here, b, g, h)
assert a_here > 0 and energy_here < 0   # no uniform polar state competes
q_drift = 1 - (wave[-1] / q) ** 2
assert abs(q_drift / (72 * ratio ** 2) - 1) < 0.03
crest = np.sum(ORDERS ** 2 * wave[:-1]) / A
assert crest < 1 and abs(crest - (1 + 9 * ratio)) < 2e-4

# A second parameter set, so that b, g and h all change
b2, g2, h2 = 2.5, -3.0, 0.7
other = stationary_wave(0.997 * g2 * g2 / (4 * h2), b2, g2, h2)
other_law = ratio_formula(other[1], b2, h2, np.sqrt(-g2 / (2 * h2)))
assert abs(other[3] / other[1] / other_law - 1) < 1e-4

# Negative b: branch above onset, positive ratio, unstable
neg_pars = (a_onset + d_near, -b, g, h)
neg = stationary_wave(*neg_pars)
neg_ratio = neg[3] / neg[1]
assert neg_ratio > 0
assert abs(neg_ratio / ratio_formula(neg[1], -b, h, q) - 1) < 2e-4
neg_eig = np.min(np.linalg.eigvalsh(hessian(neg, neg_pars)))
assert neg_eig < 0


# Neglected terms: change of (A3/A)/A^2 found from full solutions
def change(delta_t, c6, mix):
    new = stationary_wave(a_onset - slope * delta_t, b, g, h, c6, mix)
    old = waves[delta_t]
    return (new[3] / new[1] ** 3) / (old[3] / old[1] ** 3) - 1, new[1]


c6, mix = 5e-5, 0.01
sixth_change, sixth_A = change(dt, c6, 0.0)
assert abs(sixth_change - 5 * c6 * sixth_A ** 2 / (4 * b)) < 4e-3
mix_near, _ = change(0.1, 0.0, mix)
mix_law = 2 * mix * q ** 2 / b
assert abs(mix_near - mix_law) < 2e-3
mix_here, _ = change(dt, 0.0, mix)

# Lattice: a chain with 15 cells per wavelength, differences for derivatives
cells = 15
cell = wavelength / cells
unit = np.eye(cells)
second = (np.roll(unit, 1, 0) + np.roll(unit, -1, 0) - 2 * unit) / cell ** 2
K1 = 4 * np.sin(q * cell / 2) ** 2 / cell ** 2
K3 = 4 * np.sin(3 * q * cell / 2) ** 2 / cell ** 2
g_chain = -2 * h * K1              # keeps the softest wave at q
matrix = ((h * K1 ** 2 - distance) * unit - g_chain * second
          + h * second @ second)
basis = np.cos(2 * np.pi * np.outer(np.arange(cells), ORDERS) / cells)
amps = np.zeros(8)
amps[1] = A_law
for _ in range(20):
    p = basis @ amps
    force = basis.T @ (matrix @ p + b * p ** 3)
    stiff = basis.T @ (matrix + np.diag(3 * b * p ** 2)) @ basis
    amps = amps - np.linalg.solve(stiff, force)
p = basis @ amps
assert np.max(np.abs(basis.T @ (matrix @ p + b * p ** 3))) < 1e-9
chain_ratio = amps[3] / amps[1]
chain_cost = h * (K3 - K1) ** 2
chain_law = -b * amps[1] ** 2 / (4 * chain_cost)
assert abs(chain_ratio / chain_law - 1) < 0.02

# Sizes of other neglected effects, in SI units inside this block
a_unit, b_unit = 1e7, 1e11         # V m/C and V m^5/C^3 per program unit
stiffness, electrostriction = 50e9, 0.05
strain_shift = 2 * stiffness * electrostriction ** 2 / (b * b_unit)
temperature = t_onset - dt
along = 4 * h * q ** 2 * a_unit * 1e-18
across = abs(g) * a_unit * 1e-18   # |g| for both directions, no bound charge
fluct = (2 * k_boltzmann * temperature * np.sqrt(2 * distance * a_unit)
         / (4 * np.pi * np.sqrt(along) * across)) / (A * 0.01) ** 2
fluct_width = dt * fluct ** 2
background = 10.0
depolarizing = 1 / (epsilon_0 * background) / a_unit

print("INPUTS (round, rough typical sizes)")
print(f"slope of a = {slope:.2f} kV cm/uC per K")
print(f"temperature where a = 0: {t_zero:.0f} K")
print(f"b = {b:.3f} (kV/cm)/(uC/cm2)^3")
print(f"g = {g:.1f} nm2 kV cm/uC")
print(f"h = {h:.1f} nm4 kV cm/uC")
print("ONSET")
print(f"q = {q:.4f} 1/nm")
print(f"wavelength = {wavelength:.3f} nm")
print(f"a at onset = {a_onset:.3f} kV cm/uC")
print(f"onset temperature = {t_onset:.1f} K")
print(f"cost L(3q) at onset = {third_cost:.2f} kV cm/uC")
print("FULL SOLUTIONS BELOW ONSET")
for step in offsets:
    w = waves[step]
    print(f"{step:.1f} K below: A = {w[1]:.4f} uC/cm2, "
          f"A3/A = {w[3] / w[1]:.4e}")
    print(f"   full ratio / formula at this A - 1 = {errors[step]:.2e}")
print(f"EXAMPLE POINT, T = {temperature:.1f} K")
print(f"a = {a_here:.3f} kV cm/uC")
print(f"a(onset) - a = {distance:.3f} kV cm/uC")
print(f"A from amplitude law = {A_law:.4f} uC/cm2")
print(f"A3/A from formula with that A = {ratio_law:.4e}")
print(f"A3 from formula = {ratio_law * A_law:.5f} uC/cm2")
print(f"A3 from full solution = {A3:.5f} uC/cm2")
print(f"energy density, full = {energy_here:.3f} mJ/cm3")
print(f"energy density, law = {-distance ** 2 / (6 * b):.3f} mJ/cm3")
print(f"1 - (k/q)^2, full = {q_drift:.3e}")
print(f"crest curvature / pure cosine = {crest:.4f}")
print("NEGATIVE b, 0.1 K ABOVE ONSET")
print(f"A3/A = {neg_ratio:.4e}, lowest curvature = {neg_eig:.3e} (<0)")
print("NEGLECTED EFFECTS (assumed rough coefficients)")
print(f"P^6 coefficient = {c6:.1e} (kV/cm)/(uC/cm2)^5")
print(f"   change of ratio/A^2 = {100 * sixth_change:.1f} %")
print(f"P^2 P'^2 coefficient = {mix:.3f} nm2 (kV/cm)/(uC/cm2)^3")
print(f"   change of ratio/A^2 at onset, law = {100 * mix_law:.1f} %")
print(f"   same at example point, full = {100 * mix_here:.1f} %")
print(f"lattice cell = {cell:.3f} nm ({cells} per wavelength)")
print(f"   L(3q) on chain = {chain_cost:.1f} kV cm/uC")
print(f"   A3/A on chain = {chain_ratio:.4e}")
print(f"   chain ratio / continuum ratio = {chain_ratio / ratio:.3f}")
print(f"elastic stiffness = {stiffness / 1e9:.0f} GPa, "
      f"electrostriction = {electrostriction:.2f} m4/C2")
print(f"   largest strain-clamping change of b = {100 * strain_shift:.1f} %")
print(f"thermal fluctuation of A, squared, / A^2, bound charge ignored = {fluct:.3f}")
print(f"   reaches 1 about {fluct_width:.2f} K below onset")
print(f"longitudinal wave, background permittivity {background:.0f}:")
print(f"   depolarizing addition to a = {depolarizing:.0f} kV cm/uC")
print("no test failed")
```

It prints:

```
INPUTS (round, rough typical sizes)
slope of a = 0.20 kV cm/uC per K
temperature where a = 0: 200 K
b = 0.040 (kV/cm)/(uC/cm2)^3
g = -20.0 nm2 kV cm/uC
h = 25.0 nm4 kV cm/uC
ONSET
q = 0.6325 1/nm
wavelength = 9.935 nm
a at onset = 4.000 kV cm/uC
onset temperature = 220.0 K
cost L(3q) at onset = 256.00 kV cm/uC
FULL SOLUTIONS BELOW ONSET
0.1 K below: A = 0.8165 uC/cm2, A3/A = -2.6040e-05
   full ratio / formula at this A - 1 = -7.80e-05
1.0 K below: A = 2.5823 uC/cm2, A3/A = -2.6028e-04
   full ratio / formula at this A - 1 = -7.70e-04
10.0 K below: A = 8.1755 uC/cm2, A3/A = -2.5934e-03
   full ratio / formula at this A - 1 = -6.71e-03
EXAMPLE POINT, T = 210.0 K
a = 2.000 kV cm/uC
a(onset) - a = 2.000 kV cm/uC
A from amplitude law = 8.1650 uC/cm2
A3/A from formula with that A = -2.6042e-03
A3 from formula = -0.02126 uC/cm2
A3 from full solution = -0.02120 uC/cm2
energy density, full = -16.696 mJ/cm3
energy density, law = -16.667 mJ/cm3
1 - (k/q)^2, full = 4.840e-04
crest curvature / pure cosine = 0.9767
NEGATIVE b, 0.1 K ABOVE ONSET
A3/A = 2.6043e-05, lowest curvature = -2.000e-02 (<0)
NEGLECTED EFFECTS (assumed rough coefficients)
P^6 coefficient = 5.0e-05 (kV/cm)/(uC/cm2)^5
   change of ratio/A^2 = 9.8 %
P^2 P'^2 coefficient = 0.010 nm2 (kV/cm)/(uC/cm2)^3
   change of ratio/A^2 at onset, law = 20.0 %
   same at example point, full = 21.5 %
lattice cell = 0.662 nm (15 per wavelength)
   L(3q) on chain = 189.9 kV cm/uC
   A3/A on chain = -3.4853e-03
   chain ratio / continuum ratio = 1.344
elastic stiffness = 50 GPa, electrostriction = 0.05 m4/C2
   largest strain-clamping change of b = 6.3 %
thermal fluctuation of A, squared, / A^2, bound charge ignored = 0.109
   reaches 1 about 0.12 K below onset
longitudinal wave, background permittivity 10:
   depolarizing addition to a = 1129 kV cm/uC
no test failed
```
